# Minimum optical energy to melt a Ge2Sb2Te5 cell, with corrections: test program

```python
# Result under test: the least absorbed energy that melts a whole Ge2Sb2Te5 cell is
#   E_min = density * volume * (c * (T_melt - T_start) + latent),
# several picojoules for a cell of 1 um x 0.5 um x 10 nm.
# c: specific heat (three gas constants per mole of atoms); latent: heat of fusion.
# Heat-flow runs (enthalpy method, one dimension) test that this is a floor and
# size the heat lost to oxide. SI units inside; material values are rough typical ones.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

length, width, thickness = 1e-6, 0.5e-6, 10e-9
density, T_start, T_melt, latent = 6300.0, 300.0, 900.0, 120e3
k_film = 0.5
k_oxide, density_oxide, c_oxide = 1.4, 2200.0, 740.0
contact_resistance = 1e-8
debye_temperature = 150.0
attenuation_dB_per_um = 1.0
wavelength = 1550e-9

area = length * width
volume = area * thickness
mass = density * volume
molar_mass = (2 * 72.63 + 2 * 121.76 + 5 * 127.60) / 9 * 1e-3
c_film = 3 * const.R / molar_mass
rise_melt = T_melt - T_start
sensible_heat = mass * c_film * rise_melt
latent_heat = mass * latent
E_min = sensible_heat + latent_heat


# Specific heat: compare with the thermal energy of a Debye solid.
def debye_energy(T):
    x_max = debye_temperature / T
    integral = quad(lambda x: x**3 / np.expm1(x), 0, x_max)[0]
    return 9 * const.R * T * integral / x_max**3


debye_ratio = (debye_energy(T_melt) - debye_energy(T_start)) / (3 * const.R * rise_melt)
assert abs(debye_ratio - 1) < 0.01


def melt_film(film_depth, flux, heated_fraction=1.0, oxide=False,
              contact=0.0, cell=0.5e-9):
    """Heat a film at constant absorbed flux until every film cell is liquid.
    The left side is insulated; oxide, if present, lies on the right.
    Returns time, heat in the oxide per area, and peak temperature rise."""
    n_film = int(round(film_depth / cell))
    n_oxide = 0
    if oxide:
        n_oxide = int(np.ceil(np.log(1 + 0.08 * 1e-6 / cell) / np.log(1.08)))
    widths = np.concatenate([np.full(n_film, cell), cell * 1.08**np.arange(n_oxide)])
    is_film = np.arange(len(widths)) < n_film
    capacity = widths * np.where(is_film, density * c_film, density_oxide * c_oxide)
    fusion = widths * np.where(is_film, density * latent, 0.0)
    half_resistance = widths / (2 * np.where(is_film, k_film, k_oxide))
    resistance = half_resistance[:-1] + half_resistance[1:]
    if oxide:
        resistance[n_film - 1] += contact
    conductance_sum = np.zeros(len(widths))
    conductance_sum[:-1] += 1 / resistance
    conductance_sum[1:] += 1 / resistance
    dt = 0.8 * np.min(capacity / conductance_sum)
    n_heated = int(round(n_film * heated_fraction))
    source = np.zeros(len(widths))
    source[:n_heated] = flux * dt / n_heated
    solid_limit = capacity * rise_melt
    liquid_limit = solid_limit + fusion
    transfer = dt / resistance
    heat = np.zeros(len(widths))
    steps, peak = 0, 0.0
    while True:
        rise = (np.minimum(heat, solid_limit)
                + np.maximum(heat - liquid_limit, 0.0)) / capacity
        flow = transfer * (rise[:-1] - rise[1:])
        heat[:-1] -= flow
        heat[1:] += flow
        heat += source
        steps += 1
        if heat[n_film - 1] >= liquid_limit[n_film - 1]:
            if np.all(heat[:n_film] >= liquid_limit[:n_film]):
                peak = rise.max()
                break
        assert steps < 400000, "film did not melt"
    return steps * dt, heat[n_film:].sum(), peak


# Floor: an insulated film heated only in one half, slowly and fast.
uneven = {}
for power in (0.3e-3, 10e-3):
    time, _, _ = melt_film(thickness, power / area, heated_fraction=0.5)
    uneven[power] = power * time
assert abs(uneven[0.3e-3] / E_min - 1) < 0.01
assert uneven[10e-3] > 1.05 * E_min

# Heat taken by oxide whose surface is held at the melting point.
x, t, D = sp.symbols("x t D", positive=True)
profile = sp.erfc(x / (2 * sp.sqrt(D * t)))
assert sp.simplify(sp.diff(profile, t) - D * sp.diff(profile, x, 2)) == 0
diffusivity_oxide = k_oxide / (density_oxide * c_oxide)
effusivity_oxide = np.sqrt(k_oxide * density_oxide * c_oxide)


def face_loss_bound(time):
    return 2 * effusivity_oxide * rise_melt * np.sqrt(time / np.pi)


from scipy.special import erfc
diffusion_1ns = np.sqrt(diffusivity_oxide * 1e-9)
stored = density_oxide * c_oxide * rise_melt * quad(
    lambda u: erfc(u / 2), 0, 20)[0] * diffusion_1ns
assert abs(stored / face_loss_bound(1e-9) - 1) < 1e-6

# Film between two oxide bodies: by symmetry, half the film takes half the power.
runs = []
for power, contact in ((100e-3, 0.0), (30e-3, 0.0), (10e-3, 0.0),
                       (10e-3, contact_resistance)):
    time, face_loss, peak = melt_film(thickness / 2, power / (2 * area),
                                      oxide=True, contact=contact)
    bound = face_loss_bound(time)
    assert 0.5 * bound < face_loss < bound
    runs.append((power, contact, time, power * time, 2 * area * face_loss,
                 2 * area * bound, T_start + peak))
energies = [run[3] for run in runs]
assert E_min < energies[0] < energies[1] < energies[2]
assert E_min < energies[3] < energies[2]
coarse_time, _, _ = melt_film(thickness / 2, 10e-3 / (2 * area), oxide=True, cell=1e-9)
grid_change = abs(coarse_time / runs[2][2] - 1)
assert grid_change < 0.04

# Absorbed share of the guided light: compare with many thin slices.
length_um = length * 1e6
absorbed_fraction = 1 - 10**(-attenuation_dB_per_um * length_um / 10)
light, slices = 1.0, 20000
for _ in range(slices):
    light -= light * attenuation_dB_per_um * np.log(10) / 10 * length_um / slices
assert abs((1 - light) / absorbed_fraction - 1) < 1e-4

# Spread of rough material values: density, specific heat, melting point, latent heat.
low_set, high_set = (5900.0, 200.0, 870.0, 70e3), (6400.0, 260.0, 900.0, 150e3)
E_low, E_high = [r * volume * (c * (Tm - T_start) + L)
                 for r, c, Tm, L in (low_set, high_set)]
assert 3e-12 < E_low < E_min < E_high < 12e-12

atoms = mass / molar_mass * const.N_A
photon_energy = const.h * const.c / wavelength
pJ = 1e-12
print(f"Cell: {length*1e9:.0f} x {width*1e9:.0f} x {thickness*1e9:.0f} nm")
print(f"Volume: {volume*1e18:.4f} um3")
print(f"Density: {density/1000:.1f} g/cm3; mass: {mass*1e18:.1f} fg")
print(f"Start: {T_start:.0f} K; melting point: {T_melt:.0f} K")
print(f"Mean molar mass per atom: {molar_mass*1e3:.2f} g/mol")
print(f"Specific heat 3R/M: {c_film/1000:.4f} J/(g K)")
print(f"Debye temperature (rough): {debye_temperature:.0f} K")
print(f"Debye heat / (3R x rise): {debye_ratio:.4f}")
print(f"Sensible heat per gram: {c_film*rise_melt/1000:.1f} J/g")
print(f"Latent heat per gram: {latent/1000:.0f} J/g")
print(f"Sensible heat of cell: {sensible_heat/pJ:.2f} pJ")
print(f"Latent heat of cell: {latent_heat/pJ:.2f} pJ")
print(f"MINIMUM ABSORBED ENERGY: {E_min/pJ:.2f} pJ")
print(f"Latent share: {100*latent_heat/E_min:.1f} %")
print(f"Atoms in cell: {atoms:.3e}")
print(f"Energy per atom: {E_min/atoms/const.e:.3f} eV")
print(f"Photon energy at {wavelength*1e9:.0f} nm: {photon_energy/const.e:.3f} eV")
print(f"Absorbed photons: {E_min/photon_energy:.3e}")
print(f"Guide attenuation (rough): {attenuation_dB_per_um:.1f} dB/um")
print(f"Absorbed fraction: {absorbed_fraction:.4f}")
print(f"Launched energy for the floor: {E_min/absorbed_fraction/pJ:.1f} pJ")
for name, s, E in (("Low", low_set, E_low), ("High", high_set, E_high)):
    print(f"{name} set: {s[0]/1000:.1f} g/cm3, {s[1]/1000:.2f} J/(g K), "
          f"{s[2]:.0f} K, {s[3]/1000:.0f} J/g -> {E/pJ:.1f} pJ")
warm_saving = mass * c_film * 50
print(f"Saving if the start is 50 K warmer: {warm_saving/pJ:.2f} pJ")
print(f"Work against 1 atm, 5 % expansion: {const.atm*0.05*volume*1e18:.0f} aJ")
print(f"Film conductivity (rough): {k_film:.1f} W/(m K)")
for power, energy in uneven.items():
    print(f"Insulated, half heated, {power*1e3:.1f} mW: {energy/pJ:.2f} pJ, "
          f"{energy/E_min:.3f} x floor")
print(f"Oxide: {k_oxide:.1f} W/(m K), {density_oxide/1000:.1f} g/cm3, "
      f"{c_oxide/1000:.2f} J/(g K)")
print(f"Oxide effusivity: {effusivity_oxide:.0f} W s^0.5/(m2 K)")
print(f"Oxide diffusivity: {diffusivity_oxide*1e6:.3f} mm2/s")
print(f"Oxide diffusion length in 1 ns: {diffusion_1ns*1e9:.1f} nm")
print(f"Loss bound, both faces, 1 ns: {2*area*face_loss_bound(1e-9)/pJ:.1f} pJ")
print("Film in oxide, melted through, no sideways loss (contact resistance in m2 K/W):")
for power, contact, time, energy, loss, bound, peak in runs:
    print(f" {power*1e3:.0f} mW, contact {contact:.0e}: time {time*1e9:.3f} ns, "
          f"energy {energy/pJ:.1f} pJ = {energy/E_min:.1f} x floor")
    print(f"   oxide loss {loss/pJ:.1f} pJ, bound {bound/pJ:.1f} pJ, "
          f"peak {peak:.0f} K, "
          f"diffusion length {np.sqrt(diffusivity_oxide*time)*1e9:.0f} nm")
print(f"Change of 10 mW time on doubling cell size: {100*grid_change:.1f} %")
print("OK")
```

Output:

```
Cell: 1000 x 500 x 10 nm
Volume: 0.0050 um3
Density: 6.3 g/cm3; mass: 31.5 fg
Start: 300 K; melting point: 900 K
Mean molar mass per atom: 114.09 g/mol
Specific heat 3R/M: 0.2186 J/(g K)
Debye temperature (rough): 150 K
Debye heat / (3R x rise): 0.9959
Sensible heat per gram: 131.2 J/g
Latent heat per gram: 120 J/g
Sensible heat of cell: 4.13 pJ
Latent heat of cell: 3.78 pJ
MINIMUM ABSORBED ENERGY: 7.91 pJ
Latent share: 47.8 %
Atoms in cell: 1.663e+08
Energy per atom: 0.297 eV
Photon energy at 1550 nm: 0.800 eV
Absorbed photons: 6.174e+07
Guide attenuation (rough): 1.0 dB/um
Absorbed fraction: 0.2057
Launched energy for the floor: 38.5 pJ
Low set: 5.9 g/cm3, 0.20 J/(g K), 870 K, 70 J/g -> 5.4 pJ
High set: 6.4 g/cm3, 0.26 J/(g K), 900 K, 150 J/g -> 9.8 pJ
Saving if the start is 50 K warmer: 0.34 pJ
Work against 1 atm, 5 % expansion: 25 aJ
Film conductivity (rough): 0.5 W/(m K)
Insulated, half heated, 0.3 mW: 7.95 pJ, 1.005 x floor
Insulated, half heated, 10.0 mW: 8.85 pJ, 1.119 x floor
Oxide: 1.4 W/(m K), 2.2 g/cm3, 0.74 J/(g K)
Oxide effusivity: 1510 W s^0.5/(m2 K)
Oxide diffusivity: 0.860 mm2/s
Oxide diffusion length in 1 ns: 29.3 nm
Loss bound, both faces, 1 ns: 32.3 pJ
Film in oxide, melted through, no sideways loss (contact resistance in m2 K/W):
 100 mW, contact 0e+00: time 0.203 ns, energy 20.3 pJ = 2.6 x floor
   oxide loss 10.7 pJ, bound 14.5 pJ, peak 1273 K, diffusion length 13 nm
 30 mW, contact 0e+00: time 1.230 ns, energy 36.9 pJ = 4.7 x floor
   oxide loss 28.4 pJ, bound 35.8 pJ, peak 1032 K, diffusion length 33 nm
 10 mW, contact 0e+00: time 8.398 ns, energy 84.0 pJ = 10.6 x floor
   oxide loss 75.9 pJ, bound 93.7 pJ, peak 945 K, diffusion length 85 nm
 10 mW, contact 1e-08: time 6.666 ns, energy 66.7 pJ = 8.4 x floor
   oxide loss 58.6 pJ, bound 83.5 pJ, peak 945 K, diffusion length 76 nm
Change of 10 mW time on doubling cell size: 0.5 %
OK
```
